# Why Mandrel Width Errors Count Twice in Self-Aligned Double Patterning

## One period in numbers

Self-aligned double patterning makes two lines from each printed one. A sacrificial line, the mandrel, is printed first. A thin film is laid over it and etched back until it remains only on the two sidewalls. These remnants are the spacers. The mandrel is then removed, and the spacers stay behind as the final lines.

Take mandrels that repeat every 80 nm, each 22 nm wide, with spacers 18 nm wide. Starting at the left wall of a mandrel and moving right, one period contains the place where the mandrel stood, a spacer, the open gap, and the left spacer of the next mandrel:

\[
22+18+22+18=80\ \text{nm}.
\]

Both spaces are 22 nm wide, so the pattern is even. Now let every mandrel be 1.5 nm too wide, while the period and the spacers stay as they were. The first space becomes 23.5 nm. The second must give up what the first has taken:

\[
23.5+18+20.5+18=80\ \text{nm}.
\]

The two spaces now differ by 3.0 nm, twice the mandrel error. One half of this difference is the widening of the first space, and the other half is the narrowing of the second.

For the general case, let \(P\) be the mandrel pitch, \(S\) the spacer width and \(M\) the actual mandrel width. The space left by a removed mandrel is the core space \(C\). The space between spacers of neighbouring mandrels is the gap space \(G\). The nominal mandrel width is \(M_0\), and the width error is

\[
\delta=M-M_0,
\]

positive for a mandrel that is too wide. The result to be derived is

\[
C-G=2\delta ,
\]

for an error common to all mandrels, fixed \(P\) and \(S\), and nominally equal spaces. The sign says which space is larger; the size of the difference is \(2|\delta|\).

## Why the spacer width can be fixed

The result treats \(S\) as independent of the mandrel width. An idealized model of the deposition and the etch shows when this is justified.

Let the mandrel have vertical walls and height \(H\), and let the film be conformal with thickness \(S\). Conformal means that the film fills every point that lies within a distance \(S\) of the original surface. Consider a point on the floor at horizontal distance \(d\) from a mandrel wall, with \(0<d<S\). The highest film point above it is set by the top corner of the mandrel. A point at height \(y\) above that corner, and at horizontal distance \(d\) from it, lies at the limit of the film when

\[
d^2+y^2=S^2,
\qquad\text{so}\qquad
y=\sqrt{S^2-d^2}.
\]

The top of the film is therefore at height \(H+\sqrt{S^2-d^2}\). A vertical etch now lowers the top of the film by \(S\) everywhere. The height that remains is

\[
h(d)=H+\sqrt{S^2-d^2}-S .
\]

If \(H>S\), this is positive for every \(d\) between 0 and \(S\), because the square root is not negative. Beyond \(d=S\) the film lies flat on the floor with thickness \(S\), and the etch removes it completely. On top of the mandrel the thickness is also \(S\), so the mandrel is uncovered and can be taken out. What remains beside each wall has a base of width \(S\).

The mandrel width does not enter this argument. A wider mandrel carries its spacers further apart, but it does not change them. With \(H=60\) nm and \(S=18\) nm, the condition \(H>S\) is well satisfied. The argument also needs an open gap: films growing from two facing walls must not meet.

## First derivation: dividing up the period

Suppose that all mandrels are alike. Every period then contains one core space, one gap space and two spacers, and these fill it without overlap:

\[
P=C+G+2S .
\]

Removing the mandrel leaves a space as wide as the mandrel was, so

\[
C=M .
\]

Solving the first equation for \(G\) and inserting \(C=M\) gives

\[
G=P-2S-M .
\]

The mandrel width enters \(C\) with a plus sign and \(G\) with a minus sign. This is the origin of the factor 2.

The nominal mandrel width follows from the demand that the spaces be equal when \(M=M_0\):

\[
M_0=P-2S-M_0 .
\]

Adding \(M_0\) to both sides and dividing by 2 gives

\[
M_0=\frac P2-S .
\]

For the example this is \(40-18=22\) nm. The condition makes the two spaces equal to each other. It does not make them equal to the lines, which are 18 nm wide here.

Now set \(M=M_0+\delta\). The core space is

\[
C=M_0+\delta .
\]

For the gap space, the nominal condition is used in the form \(P-2S=2M_0\):

\[
G=2M_0-(M_0+\delta)=M_0-\delta .
\]

Subtracting the second from the first gives

\[
C-G=(M_0+\delta)-(M_0-\delta)=2\delta .
\]

Adding them instead gives \(C+G=2M_0\), so the mean space keeps its nominal value. In the example the mean of 23.5 nm and 20.5 nm is 22 nm. A measurement that reports only the average space would therefore miss this error entirely.

### Range and tolerance

Both spaces must be positive. The core space requires \(\delta>-M_0\), and the gap space requires \(\delta<M_0\). Together,

\[
|\delta|<M_0 .
\]

At the upper end the gap closes and the two spacers that face each other merge into one line of width \(2S\). For the example this happens at \(\delta=22\) nm. At the lower end the mandrel has shrunk to nothing, and there is no wall left to carry a spacer. Between these ends the relation is linear in \(\delta\) without any approximation, within this geometric model.

If the spaces may differ by at most an amount \(D\), the condition \(|2\delta|\le D\) gives

\[
|\delta|\le\frac D2 .
\]

A limit of 2 nm on the difference thus leaves 1 nm for the common mandrel error. The requirement on the mandrel is twice as strict as the requirement on the difference between the spaces.

## Second derivation: following the walls

The same result can be found without adding up a period. Begin with the nominal pattern, in which every space has width \(M_0\), and ask how far each edge moves.

Let every mandrel grow by \(\delta\) symmetrically about its centre. Its right wall moves to the right by \(\delta/2\), and its left wall moves to the left by \(\delta/2\). Each spacer is attached to its wall and has a fixed width, so both of its edges move with the wall by the same amount.

The core space lies between the two walls of one mandrel. These move apart, each by \(\delta/2\), so

\[
C=M_0+\frac\delta2+\frac\delta2=M_0+\delta .
\]

The gap space lies between the right spacer of one mandrel and the left spacer of the next. These move towards each other, each by \(\delta/2\), so

\[
G=M_0-\frac\delta2-\frac\delta2=M_0-\delta .
\]

The difference is again \(C-G=2\delta\).

This picture also shows what happens to the lines. Their widths do not change, but their positions do. Neighbouring lines are displaced by \(\delta/2\) in opposite directions. The centre-to-centre distance across a core space is the space itself plus half a line on either side:

\[
C+S=M_0+\delta+S=\frac P2+\delta ,
\]

where \(M_0+S=P/2\) has been used. Across a gap space it is

\[
G+S=M_0-\delta+S=\frac P2-\delta .
\]

In the example the distances are 41.5 nm and 38.5 nm, in place of a uniform 40 nm. This alternation is called pitch walking. Each line is displaced by only 0.75 nm, yet the two distances differ by 3.0 nm, because each distance responds to two displaced lines and the two distances respond with opposite signs.

### Mandrels that are not alike

Following the walls also works when each mandrel has its own error. Number the mandrels from left to right by \(n\). Let mandrel \(n\) have width error \(\delta_n\), and let its centre be displaced by \(u_n\), counted positive to the right. Its right and left walls then move by

\[
r_n=u_n+\frac{\delta_n}{2},
\qquad
l_n=u_n-\frac{\delta_n}{2},
\]

both counted positive to the right. The core space grows when its right wall moves right and shrinks when its left wall does:

\[
C_n=M_0+r_n-l_n=M_0+\delta_n .
\]

The displacement \(u_n\) cancels, since moving a mandrel does not change its width. The gap between mandrels \(n\) and \(n+1\) is bounded on the right by the spacer on the left wall of mandrel \(n+1\), and on the left by the spacer on the right wall of mandrel \(n\). Therefore

\[
G_n=M_0+l_{n+1}-r_n
=M_0+u_{n+1}-u_n-\frac{\delta_n+\delta_{n+1}}{2}.
\]

Subtracting this from \(C_n\) gives

\[
C_n-G_n=\delta_n+\frac{\delta_n+\delta_{n+1}}{2}-(u_{n+1}-u_n),
\]

and collecting the terms in \(\delta_n\) gives

\[
C_n-G_n=\frac{3\delta_n+\delta_{n+1}}{2}-(u_{n+1}-u_n).
\]

If all width errors equal \(\delta\) and all displacements are equal, the first term becomes \(4\delta/2=2\delta\) and the second vanishes. The common displacement need not be zero. If every mandrel grows only at its right wall, for instance, every centre moves by \(\delta/2\), and the difference is still \(2\delta\).

The result changes when a single mandrel is wrong. Let mandrel \(n\) have the error \(\delta\), symmetric about its centre, while its neighbours are correct. Then

\[
C_n-G_n=\frac{3\delta}{2}.
\]

The gap on the other side of the mandrel has the same width by symmetry. The core still gains the full \(\delta\), but each adjacent gap loses only \(\delta/2\), because only one of its two edges has moved. With \(\delta=1.5\) nm the core space is 23.5 nm, each adjacent gap is 21.25 nm, and the difference is 2.25 nm instead of 3.0 nm. For mandrels with fixed centres, the factor 2 therefore requires that the two mandrels bordering the gap share the error, as they do when it is caused by a uniform change of exposure dose.

## What each derivation assumes

Both derivations need spacers of fixed width and nominally equal spaces. They differ in what they need to know about the mandrels.

The first derivation uses a fixed period and identical mandrels. It does not ask which wall of the mandrel has moved, because the sum of the widths in a period does not depend on it. The second derivation, in its simple form, assumes symmetric growth about fixed centres. In its general form it needs the motion of every wall, and in return it gives every space separately.

For unequal mandrels, the first method still yields an average. Let the pattern repeat after \(N\) mandrels, so that the total length \(NP\) is fixed. Adding up all the widths gives

\[
NP=\sum_n C_n+\sum_n G_n+2NS .
\]

Denote averages over the \(N\) mandrels by a bar. Dividing by \(N\) and using \(P-2S=2M_0\) gives \(\bar C+\bar G=2M_0\). Since \(\bar C=M_0+\bar\delta\), it follows that \(\bar G=M_0-\bar\delta\), and

\[
\bar C-\bar G=2\bar\delta .
\]

The factor 2 thus survives for the averages, even where it fails for individual neighbours. A vanishing average does not mean an even pattern, however. If the errors alternate between \(+\delta\) and \(-\delta\) about fixed centres, each gap has one edge moved inwards and one moved outwards by the same amount, so all gaps keep the width \(M_0\). The core spaces alternate between \(M_0+\delta\) and \(M_0-\delta\).

### When the shared assumptions fail

Suppose first that the spacers are not fixed, and that each is thicker than intended by \(\sigma\). The inner edge of a spacer rests against the mandrel wall and stays there, so the core space is unchanged. The outer edge advances into the gap by \(\sigma\), and this happens from both sides:

\[
C=M_0+\delta,
\qquad
G=M_0-\delta-2\sigma .
\]

The difference becomes

\[
C-G=2\delta+2\sigma=2(\delta+\sigma).
\]

With \(\delta=1.5\) nm and \(\sigma=0.5\) nm, the spaces are 23.5 nm and 19.5 nm, and they differ by 4.0 nm. A spacer error has the same weight in the difference as a mandrel error, but it acts through the gap alone.

The two errors can cancel. For \(\delta=-\sigma\) the difference vanishes, and both spaces have the width \(M_0-\sigma\). The pattern is then evenly spaced again, although its lines are too wide by \(\sigma\) and its spaces too narrow by the same amount. Equal spaces alone therefore do not prove that the mandrels and the spacers each have their intended widths.

Suppose next that the spaces were not equal by design, but already differed by \(\Delta_0=C_0-G_0\). A common mandrel error still adds \(\delta\) to the core and takes \(\delta\) from the gap, so

\[
C-G=\Delta_0+2\delta .
\]

In this case \(2\delta\) is the change of the difference, and no longer the difference itself.

Finally, \(C\) and \(G\) are widths of spaces only because the spacers become the lines. In the reverse scheme the core and gap regions become the lines, and the spacers mark the spaces between them. The same geometry then gives lines that alternate in width by \(2\delta\), while all spaces have the fixed width \(S\).
